# Intraband Current of a Cosine Band in a Strong Oscillating Field: test program

```python
"""Intraband current of a partly filled cosine band in a strong ac field.

Result under test, for electrons of charge -e in the band
    energy(k) = -(W/2) cos(k a),  field E(t) = E0 cos(w t),
    switched on in a way that leaves no constant offset in k,
    j(t) = sum over odd m of (e n W a / hbar) C J_m(beta) sin(m w t).
W: band width, a: period, n: electron density, beta = e E0 a/(hbar w),
C: mean of cos(k a) over the occupied states (occupation even in k).
Phases are x = w t and q = k a. Energies in eV, lengths in nm.
The example is a GaAs/AlGaAs superlattice with rough typical parameters, but
with the GaAs mass in the barriers too. The heavier AlGaAs mass would lower W
and the currents considerably.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import jv, iv, jn_zeros

PI = np.pi
e, hbar = const.e, const.hbar


def harmonic_amplitude(signal, x, m):
    """Amplitude of harmonic m of a signal sampled evenly over whole periods."""
    return 2 * abs(np.mean(signal * np.exp(-1j * m * x)))


def sine_part(signal, x, m):
    return 2 * np.mean(signal * np.sin(m * x))


# ---------------- example inputs (rough typical values) ----------------
well, barrier, barrier_height = 6.0, 4.0, 0.25
mass_ratio, density_cm3, temperature = 0.067, 1e16, 77.0
freq_THz, field_kVcm, eps_r = 4.0, 30.0, 12.9
a = well + barrier
omega = 2 * PI * freq_THz * 1e12
photon = hbar * omega / e
field_drop = field_kVcm * 1e-4 * a          # e E0 a in eV
beta = field_drop / photon
kT = const.k * temperature / e
kin = hbar**2 / (2 * mass_ratio * const.m_e) / e * 1e18   # hbar^2/2m, eV nm^2

# ---------------- miniband from the periodic square potential ----------------
n_G = np.arange(-6, 7)
diff = n_G[:, None] - n_G[None, :]
potential = barrier_height * barrier / a * np.sinc(diff * barrier / a)


def hamiltonian(q):
    q = np.atleast_1d(q)
    h = np.repeat(potential[None], len(q), axis=0)
    idx = np.arange(len(n_G))
    h[:, idx, idx] += kin * ((q[:, None] + 2 * PI * n_G) / a)**2
    return h


q_grid = -PI + (np.arange(64) + 0.5) * 2 * PI / 64
bands = np.linalg.eigvalsh(hamiltonian(q_grid))
orders = np.arange(1, 7)
eps_l = np.array([2 * np.mean(bands[:, 0] * np.cos(l * q_grid)) for l in orders])
W = -2 * eps_l[0]
gap = np.min(bands[:, 1] - bands[:, 0])


def matching(energy, q):
    """Wave-function matching condition of the square potential, below barrier."""
    kw = np.sqrt(energy / kin)
    kb = np.sqrt((barrier_height - energy) / kin)
    return (np.cos(kw * well) * np.cosh(kb * barrier)
            + (kb**2 - kw**2) / (2 * kw * kb)
            * np.sin(kw * well) * np.sinh(kb * barrier) - np.cos(q))


edges = np.linalg.eigvalsh(hamiltonian(np.array([0.0, PI])))[:, 0]
for edge, q in zip(edges, (0.0, PI)):
    root = brentq(matching, edge - 0.005, edge + 0.005, args=(q,))
    assert abs(root - edge) < 2e-4      # finite plane-wave basis

# ---------------- test: acceleration law on a chain, potential e E x ----------
sites = np.arange(-60, 61)
hop = W / (4 * photon)
packet = np.exp(-sites**2 / (2 * 1.5**2)).astype(complex)
packet /= np.linalg.norm(packet)


def chain_rhs(x, psi):
    out = beta * np.cos(x) * sites * psi
    out[1:] -= hop * psi[:-1]
    out[:-1] -= hop * psi[1:]
    return -1j * out


x_chain = np.linspace(0, 4 * PI, 801)
run = solve_ivp(chain_rhs, (0, 4 * PI), packet, method="DOP853",
                t_eval=x_chain, rtol=1e-9, atol=1e-11)
position = np.sum(sites[:, None] * abs(run.y)**2, axis=0)
velocity = CubicSpline(x_chain, position)(x_chain, 1)
C_packet = np.sum(packet[:-1] * packet[1:]).real
predicted = -2 * hop * C_packet * np.sin(beta * np.sin(x_chain))
chain_error = np.max(abs(velocity - predicted)) / np.max(abs(predicted))
assert chain_error < 1e-3               # spline derivative at the ends

# ---------------- test: explicit sum over a partly filled chain ---------------
x = np.arange(128) * 2 * PI / 128
q_ring = -PI + (np.arange(6000) + 0.5) * 2 * PI / 6000


def filled_current(qF, shift):
    """-<velocity> in units W a/(2 hbar); velocity from differences of the band."""
    q = q_ring[abs(q_ring) < qF][:, None] + shift[None, :]
    h = 1e-4
    return np.mean((np.cos(q + h) - np.cos(q - h)) / (2 * h), axis=0)


largest_even = 0.0
for qF in (PI / 3, PI / 2, 2 * PI / 3):
    for b in (0.5, beta, 5.0):
        current = filled_current(qF, -b * np.sin(x))
        C_chain = np.sin(qF) / qF
        for m in (1, 3, 5, 7):
            assert abs(sine_part(current, x, m) - 2 * C_chain * jv(m, b)) < 1e-6
        for m in (2, 4, 6):
            largest_even = max(largest_even, harmonic_amplitude(current, x, m))
        assert abs(np.mean(current * np.cos(x))) < 1e-9   # no net power
assert largest_even < 1e-9
assert np.max(abs(filled_current(PI + 1, -beta * np.sin(x)))) < 1e-9  # full band

# small field: inertia of a particle with the band-bottom mass
weak = filled_current(0.02, -0.01 * np.sin(x))
assert abs(sine_part(weak, x, 1) / 0.01 - 1) < 1e-3

# first zero of J1: the fundamental vanishes while the third harmonic survives
beta_zero = jn_zeros(1, 1)[0]
at_zero = filled_current(PI / 2, -beta_zero * np.sin(x))
assert harmonic_amplitude(at_zero, x, 1) < 1e-6
assert harmonic_amplitude(at_zero, x, 3) > 0.1

# ---------------- test: abrupt start at field zero gives even harmonics -------
x_late = PI / 2 + x
kick = solve_ivp(lambda s, d: [-beta * np.cos(s)], (PI / 2, PI / 2 + 2 * PI),
                 [0.0], t_eval=x_late, rtol=1e-10, atol=1e-12).y[0]
abrupt = filled_current(PI / 2, kick) / (2 / PI)
abrupt_2 = harmonic_amplitude(abrupt, x_late, 2)
assert abs(abrupt_2 - 2 * jv(2, beta) * abs(np.sin(beta))) < 1e-5

# ---------------- occupation of the miniband, with in-plane motion ------------
dos_2d = 1 / (2 * PI * kin)                     # per eV and nm^2, both spins
sheet = density_cm3 * 1e-21 * a                 # per nm^2 and period


def weight(q, mu):
    return np.log1p(np.exp((mu + W / 2 * np.cos(q)) / kT))


mu = brentq(lambda s: dos_2d * kT * np.mean(weight(q_grid, s)) - sheet, -0.2, 0.2)
occ = weight(q_grid, mu)
C = np.sum(occ * np.cos(q_grid)) / np.sum(occ)
C_dilute = iv(1, W / (2 * kT)) / iv(0, W / (2 * kT))
boltz = np.exp(W / (2 * kT) * np.cos(q_grid))
assert abs(np.sum(boltz * np.cos(q_grid)) / np.sum(boltz) - C_dilute) < 1e-10
assert abs(C / C_dilute - 1) < 0.05             # weak degeneracy

# ---------------- current densities of the example ----------------
n_SI = density_cm3 * 1e6
j_scale = e * n_SI * (W * e) * (a * 1e-9) / (2 * hbar)       # A/m^2
to_kA_cm2 = 1e-7
j_m = {m: 2 * j_scale * C * jv(m, beta) for m in (1, 3, 5)}
self_field = j_m[1] / (const.epsilon_0 * eps_r * omega) / (field_kVcm * 1e5)
band_mass = 2 * hbar**2 / (W * e * (a * 1e-9)**2) / const.m_e

# ---------------- collisions: relaxation to the initial occupation ------------
n_sum = np.arange(-40, 41)


def relaxed_amplitude(m, wt):
    return 2 * abs(np.sum(jv(n_sum + m, beta) * jv(n_sum, beta)
                          / (1 - 1j * n_sum * wt)))


taus_ps = (0.2, 0.5)
for tau in taus_ps:
    wt = omega * tau * 1e-12
    start = 2 * PI * np.ceil(25 * wt / (2 * PI))
    moment = solve_ivp(lambda s, w: -1j * beta * np.cos(s) * w - (w - 1) / wt,
                       (0, start + 2 * PI), np.array([1.0 + 0j]),
                       method="DOP853", t_eval=start + x, rtol=1e-9, atol=1e-11)
    steady = -moment.y[0].imag
    for m in (1, 3, 5):
        assert abs(harmonic_amplitude(steady, x, m) - relaxed_amplitude(m, wt)) < 1e-5
    assert harmonic_amplitude(steady, x, 2) < 1e-5
for m in (1, 3):
    assert abs(relaxed_amplitude(m, 1e5) - 2 * abs(jv(0, beta) * jv(m, beta))) < 1e-4

# ---------------- all minibands: time-dependent Schroedinger equation ---------
q_start = -PI + (np.arange(12) + 0.5) * 2 * PI / 12
w_start = weight(q_start, mu)
w_start = w_start / w_start.sum()


def envelope(periods):
    if periods < 2:
        return np.sin(PI * periods / 4)**2
    if periods > 4:
        return np.sin(PI * (6 - periods) / 4)**2
    return 1.0


def driven_superlattice(slowdown, steps):
    """Same beta, photon energy divided by slowdown; six-period pulse.

    Returns sine parts 1, 3, 5 of -<d energy/d q> (eV) in the flat part of the
    pulse, and the population left in higher minibands after the pulse.
    The fifth harmonic and this population still shift on a finer q_start mesh."""
    ground = np.linalg.eigh(hamiltonian(q_start))[1][:, :, 0]
    psi = ground.astype(complex)[:, :, None]
    dx = 2 * PI / steps
    times, current = [], []
    for i in range(6 * steps):
        mid = (i + 0.5) * dx
        q = q_start - beta * envelope(mid / (2 * PI)) * np.sin(mid)
        val, vec = np.linalg.eigh(hamiltonian(q))
        coeff = vec.transpose(0, 2, 1) @ psi
        coeff *= np.exp(-1j * val * dx * slowdown / photon)[:, :, None]
        psi = vec @ coeff
        if 2 * steps <= i + 1 < 4 * steps:
            s = (i + 1) * dx
            q = q_start - beta * np.sin(s)
            speed = 2 * kin / a**2 * (q[:, None] + 2 * PI * n_G)
            current.append(-np.sum(w_start[:, None] * speed * abs(psi[:, :, 0])**2))
            times.append(s)
    stay = abs(np.sum(ground * psi[:, :, 0], axis=1))**2
    times, current = np.array(times), np.array(current)
    parts = np.array([sine_part(current, times, m) for m in (1, 3, 5)])
    return parts, np.sum(w_start * (1 - stay))


C_l = np.array([np.sum(w_start * np.cos(l * q_start)) for l in orders])
cosine_parts = np.array([W * C * jv(m, beta) for m in (1, 3, 5)])
band_parts = np.array([-2 * np.sum(orders * eps_l * C_l * jv(m, orders * beta))
                       for m in (1, 3, 5)])
full_parts, leak = driven_superlattice(1, 400)
coarse_parts, coarse_leak = driven_superlattice(1, 200)
assert abs(coarse_parts[1] / full_parts[1] - 1) < 0.02
assert abs(coarse_leak - leak) < 0.05 * leak + 1e-6
slow_parts, slow_leak = driven_superlattice(3, 1200)
# a slower drive at equal beta must approach the one-band current
assert np.max(abs(slow_parts[:2] / band_parts[:2] - 1)) < 0.05
assert abs(full_parts[0] / band_parts[0] - 1) < 0.10

# ---------------- printed results ----------------
print(f"well, barrier, period a: {well:.1f}, {barrier:.1f}, {a:.1f} nm")
print(f"barrier height: {barrier_height:.2f} eV; mass: {mass_ratio:.3f} m0")
print(f"density: {density_cm3:.1e} cm^-3; temperature: {temperature:.0f} K")
print(f"frequency: {freq_THz:.1f} THz; period: {1/freq_THz:.3f} ps")
print(f"peak field: {field_kVcm:.1f} kV/cm")
print(f"photon energy: {photon*1e3:.2f} meV; e E0 a: {field_drop*1e3:.2f} meV")
print(f"beta = e E0 a/(hbar w): {beta:.4f}")
print(f"miniband W (first Fourier component): {W*1e3:.2f} meV")
print(f"miniband edge-to-edge width: {(edges[1]-edges[0])*1e3:.2f} meV")
print(f"smallest gap to second miniband: {gap*1e3:.1f} meV")
print(f"band-bottom mass of fitted cosine 2 hbar^2/(W a^2): {band_mass:.4f} m0")
print(f"kT: {kT*1e3:.3f} meV; W/(2kT): {W/(2*kT):.3f}")
print(f"C with Fermi statistics: {C:.4f}; dilute limit I1/I0: {C_dilute:.4f}")
print(f"current scale e n W a/(2 hbar): {j_scale*to_kA_cm2:.3f} kA/cm^2")
print(f"scale times C (peak current): {j_scale*C*to_kA_cm2:.3f} kA/cm^2")
for m in (1, 3, 5):
    print(f"m={m}: J_m(beta) = {jv(m, beta):.5f}; "
          f"j_m = {j_m[m]*to_kA_cm2:.4f} kA/cm^2")
print(f"amplitude ratio j3/j1: {j_m[3]/j_m[1]:.4f}; j5/j1: {j_m[5]/j_m[1]:.5f}")
print(f"fundamental over linear response, 2 J1/beta: {2*jv(1, beta)/beta:.4f}")
print(f"sin(beta), current at w t = pi/2 over peak: {np.sin(beta):.4f}")
print(f"first zero of J1: {beta_zero:.4f}, reached at "
      f"{beta_zero*photon/a*1e4:.1f} kV/cm")
print(f"largest even harmonic in chain sums (unit W a/2hbar): {largest_even:.1e}")
print(f"wave-packet test, largest relative error: {chain_error:.1e}")
print(f"abrupt start: 2nd harmonic {abrupt_2:.4f}, "
      f"1st {harmonic_amplitude(abrupt, x_late, 1):.4f} (unit scale times C)")
print(f"second Fourier component of band over first: {eps_l[1]/eps_l[0]:.4f}")
for i, m in enumerate((1, 3, 5)):
    print(f"m={m}, over cosine formula (cosine-band occupation): true miniband "
          f"{band_parts[i]/cosine_parts[i]:.3f}, "
          f"all minibands {full_parts[i]/cosine_parts[i]:.3f}")
for i, m in enumerate((1, 3)):
    print(f"m={m}, all minibands over one true miniband: at 4 THz "
          f"{full_parts[i]/band_parts[i]:.4f}, three times slower "
          f"{slow_parts[i]/band_parts[i]:.4f}")
print(f"population left in higher minibands after pulse (not converged in k): {leak:.1e}")
print(f"self-field of fundamental over applied field: {self_field:.4f}")
for tau in taus_ps:
    wt = omega * tau * 1e-12
    r1, r3 = [relaxed_amplitude(m, wt) / (2 * jv(m, beta)) for m in (1, 3)]
    print(f"tau={tau:.1f} ps: w tau = {wt:.2f}; uncollided after one period "
          f"{np.exp(-1/(freq_THz*tau)):.3f}")
    print(f"  steady state over ballistic: m=1 {r1:.3f}, m=3 {r3:.3f}")
print(f"limit of that ratio for large w tau, |J0(beta)|: {abs(jv(0, beta)):.4f}")
print("ALL CHECKS PASSED")
```

Output:

```
well, barrier, period a: 6.0, 4.0, 10.0 nm
barrier height: 0.25 eV; mass: 0.067 m0
density: 1.0e+16 cm^-3; temperature: 77 K
frequency: 4.0 THz; period: 0.250 ps
peak field: 30.0 kV/cm
photon energy: 16.54 meV; e E0 a: 30.00 meV
beta = e E0 a/(hbar w): 1.8135
miniband W (first Fourier component): 14.97 meV
miniband edge-to-edge width: 15.04 meV
smallest gap to second miniband: 130.8 meV
band-bottom mass of fitted cosine 2 hbar^2/(W a^2): 0.1018 m0
kT: 6.635 meV; W/(2kT): 1.128
C with Fermi statistics: 0.4800; dilute limit I1/I0: 0.4899
current scale e n W a/(2 hbar): 18.217 kA/cm^2
scale times C (peak current): 8.744 kA/cm^2
m=1: J_m(beta) = 0.58171; j_m = 10.1724 kA/cm^2
m=3: J_m(beta) = 0.10072; j_m = 1.7613 kA/cm^2
m=5: J_m(beta) = 0.00445; j_m = 0.0778 kA/cm^2
amplitude ratio j3/j1: 0.1731; j5/j1: 0.00765
fundamental over linear response, 2 J1/beta: 0.6415
sin(beta), current at w t = pi/2 over peak: 0.9707
first zero of J1: 3.8317, reached at 63.4 kV/cm
largest even harmonic in chain sums (unit W a/2hbar): 1.1e-15
wave-packet test, largest relative error: 5.4e-06
abrupt start: 2nd harmonic 0.6007, 1st 0.2796 (unit scale times C)
second Fourier component of band over first: -0.0532
m=1, over cosine formula (cosine-band occupation): true miniband 0.996, all minibands 0.948
m=3, over cosine formula (cosine-band occupation): true miniband 0.893, all minibands 0.995
m=5, over cosine formula (cosine-band occupation): true miniband 0.476, all minibands 0.640
m=1, all minibands over one true miniband: at 4 THz 0.9520, three times slower 0.9949
m=3, all minibands over one true miniband: at 4 THz 1.1138, three times slower 1.0117
population left in higher minibands after pulse (not converged in k): 8.2e-06
self-field of fundamental over applied field: 0.0118
tau=0.2 ps: w tau = 5.03; uncollided after one period 0.287
  steady state over ballistic: m=1 0.367, m=3 0.362
tau=0.5 ps: w tau = 12.57; uncollided after one period 0.607
  steady state over ballistic: m=1 0.338, m=3 0.338
limit of that ratio for large w tau, |J0(beta)|: 0.3321
ALL CHECKS PASSED
```
